# The greatest absorption cross-section of an isotropic electric dipole, part 2

How much power can a small body absorb from a plane wave through its electric dipole moment? The body is isolated in vacuum, isotropically polarisable, and responds linearly at one angular frequency $\omega$. Amplitudes vary as $e^{-i\omega t}$, and $k=\omega/c=2\pi/\lambda$. SI units are used. The moment is $\mathbf p=\varepsilon_0\alpha\mathbf E$, where $\mathbf E$ is the field of the incident wave alone at the body and $\alpha$ is the polarisability, a complex volume. A cross-section is a power divided by the incident intensity. The absorption cross-section is

$$\sigma_{\rm abs}=k\,\mathrm{Im}\,\alpha-\frac{k^4}{6\pi}|\alpha|^2. \tag{1}$$

Its maximum, reached only at $\alpha=3\pi i/k^3$, is

$$\sigma_{\max}=\frac{3\pi}{2k^2}=\frac{3\pi\lambda^2}{8\pi^2}=\frac{3\lambda^2}{8\pi}. \tag{3}$$

With $\alpha_0$ the polarisability without radiation damping,

$$\frac1\alpha=\frac1{\alpha_0}-\frac{ik^3}{6\pi}. \tag{5}$$

The detuning $u$ and the ratio $v$ of absorptive to radiative damping are

$$u=\frac{6\pi}{k^3}\mathrm{Re}\frac1{\alpha_0},\qquad v=-\frac{6\pi}{k^3}\mathrm{Im}\frac1{\alpha_0}, \tag{6}$$

and the absorption is the fraction $f=\frac{4v}{u^2+(1+v)^2}$ of $\sigma_{\max}$. The limit requires resonance, $u=0$, and matched damping, $v=1$. On resonance, a mismatch of the dampings by a factor of two leaves $8/9$ of the limit.

For a charge on a spring with natural frequency $\omega_0$, friction rate $\gamma_a$ and radiative damping rate $\gamma_r$, $v=\gamma_a/\gamma_r$. A narrow line has the full width at half maximum $\gamma_a+\gamma_r$, which is $2\gamma_a$ at the match.

The example is a sphere of radius $0.746\ \mu\mathrm{m}$, made of a crystal resembling cubic silicon carbide, in radiation of wavelength $10.73\ \mu\mathrm{m}$. Treated as a point dipole, it absorbs the power that the wave carries through $13.75\ \mu\mathrm{m}^2$, 7.9 times the $1.75\ \mu\mathrm{m}^2$ that it covers.

### A small sphere

For a sphere of radius $a$ and relative permittivity $\varepsilon$, much smaller than the wavelength inside and outside, $\alpha_0$ follows from electrostatics. Let the incident field $E$ point along the polar axis. The potentials are

$$\phi_{\rm out}=-Er\cos\theta+\frac{p\cos\theta}{4\pi\varepsilon_0r^2},\qquad \phi_{\rm in}=-E_{\rm in}r\cos\theta .$$

With $Q=p/(4\pi\varepsilon_0a^3)$, continuity of the potential at $r=a$ gives $E_{\rm in}=E-Q$. Continuity of the normal displacement gives $\varepsilon E_{\rm in}=E+2Q$. Eliminating $E_{\rm in}$ leads to $(\varepsilon+2)Q=(\varepsilon-1)E$, so

$$\alpha_0=4\pi a^3\,\frac{\varepsilon-1}{\varepsilon+2}. \tag{10}$$

Write $x=ka$. Then $6\pi/(k^3\alpha_0)=\frac{3}{2x^3}\frac{\varepsilon+2}{\varepsilon-1}$. Since $(\varepsilon+2)/(\varepsilon-1)=1+3/(\varepsilon-1)$, its imaginary part is $-3\,\mathrm{Im}\,\varepsilon/|\varepsilon-1|^2$, and

$$u=\frac{3}{2x^3}\mathrm{Re}\frac{\varepsilon+2}{\varepsilon-1},\qquad v=\frac{9\,\mathrm{Im}\,\varepsilon}{2x^3|\varepsilon-1|^2}. \tag{11}$$

The condition $u=0$ does not contain the radius. For small loss it has two solutions. The one near $\mathrm{Re}\,\varepsilon=1$ is not a resonance: the sphere there hardly differs from the vacuum, and $v$ is far above 1 for any small radius. The other, near $\mathrm{Re}\,\varepsilon=-2$, fixes the resonance frequency. The condition $v=1$ then fixes the radius. With $|\varepsilon-1|^2\approx9$, it reads $x^3\approx\tfrac12\mathrm{Im}\,\varepsilon$. A less lossy material needs a smaller sphere, because radiative damping must be reduced to the level of the absorptive one. The limit itself does not change.

### The worked example

A crystal with one infrared-active lattice vibration is described by

$$\varepsilon(\omega)=\varepsilon_\infty\,\frac{\omega_L^2-\omega^2-i\gamma\omega}{\omega_T^2-\omega^2-i\gamma\omega}.$$

All frequencies are given as wavenumbers in $\mathrm{cm}^{-1}$. The inputs are $\varepsilon_\infty=6.7$, $\omega_T=790$, $\omega_L=970$ and $\gamma=5$, rough values in the regime of cubic silicon carbide.

The condition $u=0$ is met at $931.8\ \mathrm{cm}^{-1}$, where $\varepsilon=-1.991+0.1658\,i$. The wavelength is $10^4/931.8=10.732\ \mu\mathrm{m}$. With $|\varepsilon-1|^2=2.991^2+0.1658^2=8.974$, the condition $v=1$ gives

$$x^3=\frac{9\times0.1658}{2\times8.974}=0.0831,\qquad x=0.4365,$$

$$a=\frac{x\lambda}{2\pi}=\frac{0.4365\times10.732}{6.283}\ \mu\mathrm{m}=0.746\ \mu\mathrm{m}.$$

The limiting cross-section is

$$\sigma_{\max}=\frac{3\times(10.732\ \mu\mathrm{m})^2}{8\pi}=13.75\ \mu\mathrm{m}^2=1.375\times10^{-7}\ \mathrm{cm}^2 .$$

Its ratio to the covered area is $3\pi/(2k^2)$ divided by $\pi a^2$, or $3/(2x^2)=7.87$. This is the factor of the opening. It is large because the matched sphere is small compared with the wavelength.

Over the common denominator $\omega_T^2-\omega^2-i\gamma\omega$, the numerator of $\varepsilon+2$ is $(\varepsilon_\infty+2)(\omega_s^2-\omega^2-i\gamma\omega)$ with $\omega_s^2=(\varepsilon_\infty\omega_L^2+2\omega_T^2)/(\varepsilon_\infty+2)$. The numerator of $\varepsilon-1$ changes by only about 15% across the matched width, and nearly evenly about its centre, so $\gamma$ plays approximately the part of $\gamma_a$, and the matched width should be close to $2\gamma=10\ \mathrm{cm}^{-1}$. The width at half maximum in this model is $10.0\ \mathrm{cm}^{-1}$; the printed 9.99 is read off a frequency grid of step 0.01, which makes it slightly low.

At fixed frequency, (11) makes the ratio of radiative to absorptive damping, $1/v$, grow as $a^3$. The table gives this ratio and $f$ at $931.8\ \mathrm{cm}^{-1}$. The last two columns belong to the full-wave calculation described next: the peak of the electric-dipole absorption, relative to the limit at its own wavelength, and its position.

| $a$ ($\mu$m) | $1/v$ | $f$ | wave peak | at (cm$^{-1}$) |
|---|---|---|---|---|
| 0.300 | 0.065 | 0.230 | 0.235 | 930.6 |
| 0.500 | 0.302 | 0.712 | 0.737 | 928.6 |
| 0.746 | 1.000 | 1.000 | 0.995 | 924.9 |
| 1.000 | 2.413 | 0.829 | 0.749 | 920.1 |

### Beyond the point dipole

With $x=0.44$, the sphere is not very small. Its fields can be found without that assumption by splitting them into multipoles of order $l$, of electric and magnetic type. Each has a radial function $w(r)$ that obeys

$$w''+\left[n^2k^2-\frac{l(l+1)}{r^2}\right]w=0,$$

with $n=1$ outside and $n=\sqrt\varepsilon$ inside. Let $\psi(z)=z\,j_l(z)$ be the solution regular at the centre and $\xi(z)=z\,h_l^{(1)}(z)$ the outgoing one, where $j_l$ and $h_l^{(1)}$ are the spherical Bessel and Hankel functions. Outside, $w=\psi(kr)-C\xi(kr)$; inside, $w\propto\psi(nkr)$.

For the electric type, the tangential magnetic field is proportional to $w/r$ and the tangential electric field to $w'/(\varepsilon r)$. Continuity of both gives

$$C=\frac{\psi'(x)-L\psi(x)}{\xi'(x)-L\xi(x)},\qquad L=\frac1n\,\frac{\psi'(nx)}{\psi(nx)}.$$

For the magnetic type the two fields exchange roles, no division by $\varepsilon$ occurs, and the factor $1/n$ in $L$ becomes $n$.

For real $kr$ the regular wave is $\psi=\tfrac12(\xi^*+\xi)$, an incoming and an outgoing wave of equal strength. Outside the sphere,

$$w=\tfrac12\left[\xi^*+(1-2C)\,\xi\right].$$

The sphere therefore absorbs the fraction $1-|1-2C|^2$ of the incoming power of this multipole. Full absorption means $C=\tfrac12$: no outgoing wave is left in the channel. For the electric dipole, $C$ and $\alpha$ both measure the outgoing dipole wave relative to the incident field, so they are proportional. The factor follows from a very small sphere, for which $C\to-\tfrac{2i}{3}x^3(\varepsilon-1)/(\varepsilon+2)$ must reproduce (10). This gives $\alpha=6\pi iC/k^3$, and $C=\tfrac12$ returns $\alpha=3\pi i/k^3$. The limit (3) is thus the whole electric-dipole part of the plane wave.

How much do other multipoles bring? Consider isotropic, unpolarised radiation with the mean energy $W$ in every mode of a large sphere of radius $R$. Far out, each multipole channel has standing waves spaced by $\pi c/R$ in $\omega$. A mode sends the power $Wc/(2R)$ inwards, since half its energy moves inwards over the length $R$. Each channel thus receives $W/(2\pi)$ per unit of $\omega$, whatever its order. Order $l$ has $2l+1$ channels of each type, and the electric dipole has three. For a sphere, whose absorption does not depend on direction, the greatest cross-section of order $l$ is therefore $(2l+1)/3$ times $\sigma_{\max}$ for each of the two types, electric and magnetic.

This weighting was tested on a sphere with $x=1$ and $\varepsilon=1+10^{-5}i$. So weak an absorber leaves the wave almost undisturbed, and each volume element absorbs independently, with the total cross-section $k\,\mathrm{Im}\,\varepsilon\cdot\tfrac43\pi a^3$. The sum over both types up to $l=7$ agreed with this to better than one part in a thousand.

### What finite size changes

The limit survives, but the place where it is reached moves. The full-wave electric dipole is perfectly matched at $925.5\ \mathrm{cm}^{-1}$, or $10.81\ \mu\mathrm{m}$, with the radius $0.715\ \mu\mathrm{m}$. The radius is 4% smaller than in the point-dipole model. The limit at this slightly longer wavelength is $13.94\ \mu\mathrm{m}^2$.

The downward shift of the resonance, measured from the point-dipole peak of the same sphere, grows nearly as the square of the radius: it is about $0.5\ \mathrm{cm}^{-1}$ at $a=0.2\ \mu\mathrm{m}$ and $1.98\ \mathrm{cm}^{-1}$ at $0.4\ \mu\mathrm{m}$. Continued to $0.746\ \mu\mathrm{m}$, this law gives $1.98\times(0.746/0.4)^2=6.9\ \mathrm{cm}^{-1}$, in agreement with the table. The shift exceeds the half-width of $5\ \mathrm{cm}^{-1}$. A sphere made and lit as the point-dipole model prescribes would therefore reach only 0.377 of the limit. Retuning the light to $924.9\ \mathrm{cm}^{-1}$ restores 0.995. For this sphere the simple model predicts the attainable absorption well, but not the frequency to within half the linewidth.

At the full-wave match, all multipoles together absorb 1.0018 times the electric-dipole limit. The excess comes mainly from the electric quadrupole, with 0.0017. This does not contradict (3), which limits one kind of multipole. The quadrupole of the same sphere has its own peak at $938.5\ \mathrm{cm}^{-1}$, where it contributes 0.050 of the dipole limit.

### The model beside real spheres

The lattice frequencies used here place the resonance in the part of the thermal infrared where nearly spherical silicon carbide particles have their dipole surface vibration, between 10 and $11\ \mu\mathrm{m}$. The damping is the least certain input. A value of a few $\mathrm{cm}^{-1}$ suits good crystals near room temperature; defects, doping and heating increase it. Doping also adds free carriers, which lower $\mathrm{Re}\,\varepsilon$ and move the resonance upwards; near $10^{18}$ carriers per $\mathrm{cm}^3$ this shift is several $\mathrm{cm}^{-1}$, comparable with the half-width, and it is not included here. With the radius held at $0.715\ \mu\mathrm{m}$, doubling the damping lowers the full-wave peak to 0.889, the $8/9$ expected from a mismatch by two. Heating also softens the lattice. If both lattice frequencies fall by an assumed $5\ \mathrm{cm}^{-1}$ while the light stays at $925.5\ \mathrm{cm}^{-1}$, the fraction drops to 0.502. For a narrow-band source at fixed frequency, and with these two assumed changes, detuning costs more than the added damping. Hexagonal forms of the crystal are anisotropic, and real particles can be rough or rest on a substrate. These departures are not included, and no number is offered for them.

For an isolated, nearly spherical particle whose resonance can be followed by the source, (11) gives a rule of design. Near $\mathrm{Re}\,\varepsilon=-2$, the matched radius varies as the cube root of $\mathrm{Im}\,\varepsilon$. In the point-dipole model, twice the loss at the same wavelength asks for a radius about 26% larger. For spheres as large as the one in the example, finite size makes the increase somewhat smaller and also shifts the matching value of $\mathrm{Re}\,\varepsilon$ below $-2$.

The word "isolated" matters. A single layer of spheres in a wide beam at normal incidence cannot absorb more than the beam delivers. If each sphere has less than $13.75\ \mu\mathrm{m}^2$ of the layer to itself, which in a square array means a spacing below $3.7\ \mu\mathrm{m}$, the spheres cannot all absorb at the single-particle limit. The field at each one is then no longer that of the incident wave alone, and the assumption behind (1) fails. Wider spacing does not at once restore the limit. A regular layer of electric dipoles in vacuum, spaced by less than the wavelength, radiates equally to both sides and can absorb at most half of the beam. Each sphere then needs at least twice the area, which in a square array means a spacing of about $5.2\ \mu\mathrm{m}$, and the light must be retuned, because the neighbours also shift the resonance. Between this spacing and the wavelength, (3) does not bound the absorption per sphere. With the area $A$ per sphere, the radiative term $k^3/(6\pi)$ in (5) is replaced by $k/(2A)$, which is smaller by the factor $g=2\sigma_{\max}/A$. A sphere with $v=1$ then absorbs $4/(1+g)^2$ times $\sigma_{\max}$ on resonance, about 1.9 times at a spacing of $8\ \mu\mathrm{m}$, while the layer as a whole still takes less than half of the beam.

### The limit in thermal radiation

The channel count also gives the thermal meaning of the result. In equilibrium at temperature $T$, a mode holds the mean thermal energy $W=\hbar\omega/(e^{\hbar\omega/k_BT}-1)$, where $k_B$ is Boltzmann's constant. A matched isotropic dipole absorbs everything that arrives in its three channels, which is $3W/(2\pi)$ per unit of $\omega$.

The cross-section leads to the same value. The number of modes per volume and unit of $\omega$ is $\omega^2/(\pi^2c^3)$, so the isotropic radiation offers the power $cW\omega^2/(\pi^2c^3)$ per area of cross-section. Multiplying by $\sigma_{\max}=3\pi c^2/(2\omega^2)$ gives

$$\frac{W\omega^2}{\pi^2c^2}\cdot\frac{3\pi c^2}{2\omega^2}=\frac{3W}{2\pi}.$$

In equilibrium the body must emit in each narrow band what it absorbs there; otherwise a filter passing only that band would let heat flow between bodies of equal temperature. Hence $3W/(2\pi)$ is also the greatest thermal power per unit of $\omega$ that the electric dipole of a small isotropic body can radiate into free space. A strongly damped dipole falls short of it because its moment stays small, and a weakly damped one because its heat is poorly coupled to the oscillation. The full numerical output follows below.

## Values computed for the example and the checks

```
GENERAL RESULT (from closed-surface energy flux)
largest absorption / lambda^2: 0.119366
3/(8 pi): 0.119366
best k^3 alpha: -0.0000 + 9.4248 i
scattering/absorption at match: 1.0000
lossless resonance, scattering/limit: 4.0000
single-axis dipole, orientation mean/limit: 0.3333
OSCILLATOR IN TIME: abs/rad damping, omega0/omega, fraction of limit
  0.5  1.00  0.8889
  1.0  1.00  1.0000
  2.0  1.00  0.8889
  1.0  1.05  0.7920
SPHERE, POINT-DIPOLE MODEL (rough SiC-like inputs)
eps_inf: 6.7
transverse, longitudinal frequency: 790, 970 cm^-1
lattice damping: 5.0 cm^-1
matching frequency: 931.79 cm^-1
wavelength: 10.732 um; photon energy: 115.5 meV
permittivity there: -1.991 + 0.1658 i
matching k*a: 0.4365; radius: 0.7456 um
limit 3 lambda^2/(8 pi): 13.75 um^2
  the same: 1.375e-07 cm^2
geometric area pi a^2: 1.746 um^2
limit / geometric area: 7.87
full width at half maximum: 9.99 cm^-1
RADIUS um, rad/abs damping, point fraction, full-wave peak, at cm^-1
  0.300  0.065  0.230  0.235  930.6
  0.500  0.302  0.712  0.737  928.6
  0.746  1.000  1.000  0.995  924.9
  1.000  2.413  0.829  0.749  920.1
NEGLECTED EFFECTS (full-wave sphere)
size shift, a = 0.2 and 0.4 um: 0.49, 1.98 cm^-1
point-model radius at point-model frequency, fraction: 0.377
full-wave matching frequency: 925.47 cm^-1
full-wave wavelength: 10.805 um
full-wave matching radius: 0.7149 um; k*a: 0.4157
limit at that wavelength: 13.94 um^2
all multipoles there / dipole limit: 1.0018
  magnetic dipole part: 0.00017
  electric quadrupole part: 0.00166
quadrupole own peak / dipole limit: 0.050 at 938.5 cm^-1
damping doubled, peak fraction: 0.889 at 925.5 cm^-1
lattice lowered 5 cm^-1, fixed light, fraction: 0.502
```
